# The hydrogen 1s photoionization cross section: two derivations and numerical checks, part 2

The photoionization cross section $\sigma$ of hydrogen 1s is derived twice, for a nonrelativistic electron, fixed proton and dipole coupling to first order in light polarized along $\hat{\boldsymbol\epsilon}$ (the $z$ axis). Units: $\hbar=2m=a_0=1$, $e_0^2=2$, energies in Ry; $\alpha$ is the fine-structure constant. Here $\phi=\pi^{-1/2}e^{-r}$, $u_{1s}=2re^{-r}$, $E=k^2$, $\omega=1+k^2$, $\nu=1/k$, $\gamma=\arctan k$, $z_{fi}=\langle f|z|\phi\rangle$, $\omega_{fi}=E_f+1$.

$$H = -\nabla^2 - \frac{2}{r}. \tag{1}$$

$$\sigma(\omega) = \frac{2^9\pi^2\alpha}{3}\,\frac{1}{\omega^4}\,\frac{e^{-4\nu\arctan k}}{1 - e^{-2\pi\nu}}\;a_0^2, \qquad \sigma(1) = \frac{2^9\pi^2\alpha}{3e^4}\,a_0^2 . \tag{2}$$

$$\sigma = 4\pi^2\alpha\,\omega\sum_f|z_{fi}|^2\,\delta(\omega_{fi}-\omega). \tag{3}$$

The first derivation obtained (2) from the energy-normalized p wave $u_k$; $df/dE$ is oscillator strength per energy:

$$\sigma = \frac{4\pi^2\alpha}{3}\,\omega R^2, \qquad R = \int_0^\infty u_k\, r\, u_{1s}\,dr, \qquad \frac{df}{dE} = \frac{\omega R^2}{3}, \tag{4}$$

$$u_k'' + \left(k^2 + \frac2r - \frac{2}{r^2}\right)u_k = 0 . \tag{5}$$

$$u_k \to (\pi k)^{-1/2}\sin\varphi_k . \tag{8}$$

A Wronskian identity gave (8); equivalently $u_k=(\pi q)^{-1/2}\sin\varphi$, $d\varphi/dr=q\to k$. The regular solution $r^2w$, $w(0)=1$, has asymptotic amplitude $A$. With $J(s)=\int_0^\infty r^3w\,e^{-sr}dr$, $K=-J'$, $R=2K(1)/\sqrt{\pi kA^2}$:

$$(r^4w')' + (k^2r^4 + 2r^3)\,w = 0 . \tag{9}$$

$$(s^2 + k^2)\,K = (4s - 2)\,J, \qquad \frac{J'}{J} = \frac{2 - 4s}{s^2 + k^2}. \tag{10}$$

$$K(1) = \frac{2J(1)}{\omega} = \frac{12}{\omega^3}\,e^{-2\nu\gamma} . \tag{13}$$

$$|\Gamma(1 + i\nu)|^2 = \frac{i\nu\pi}{\sin i\pi\nu} = \frac{\pi\nu}{\sinh\pi\nu}, \qquad |\Gamma(2 + i\nu)|^2 = (1 + \nu^2)\frac{\pi\nu}{\sinh\pi\nu}, \tag{15}$$

$$kA^2 = \frac{9\,e^{-\pi\nu}\sinh\pi\nu}{\pi k^3(1 + \nu^2)\nu} = \frac{9\,(1 - e^{-2\pi\nu})}{2\pi\omega} . \tag{16}$$

$$R = \frac2\omega\int_0^\infty u_ku_{1s}\,dr = \frac{4}{\omega^2}\int_0^\infty\frac{u_ku_{1s}}{r^2}\,dr . \tag{18}$$

The second derivation uses $\zeta=\hat{\mathbf k}\cdot\mathbf r$, $\xi=r+\zeta$, $\eta=r-\zeta$ and states to be normalized to $\delta^3(\mathbf k-\mathbf k')$ by choosing $N$:

$$\frac{d\sigma}{d\Omega} = 4\pi^2\alpha\omega\,\frac k2\,\left|\langle\psi_{\mathbf k}|\hat{\boldsymbol\epsilon}\cdot\mathbf r|\phi\rangle\right|^2 . \tag{19}$$

$$\psi_{\mathbf k} = (2\pi)^{-3/2}N\,e^{ik\zeta}f(\xi), \qquad f(0) = 1 . \tag{20}$$

$$f = \sum_{n=0}^\infty\frac{(-i\nu)_n}{(n!)^2}(-ik\xi)^n = M(-i\nu, 1, -ik\xi), \tag{22}$$

$$f \to c_1\xi^{i\nu}\left[1 + O(1/\xi)\right] + c_2\,\xi^{-1-i\nu}e^{-ik\xi}\left[1 + O(1/\xi)\right] . \tag{23}$$

Here $(a)_n=a(a+1)\cdots(a+n-1)$, $M$ is Kummer's function, and $f$ is bounded. In $\psi_{\mathbf k}$, $c_1$ multiplies a distorted plane wave, $c_2$ an incoming spherical wave.

### The transform of $f$ and the constant $c_1$

Let $\Phi(p) = \int_0^\infty e^{-p\xi}f\,d\xi$, analytic for $\operatorname{Re}p > 0$ because $f$ is bounded. For real $p > k$ the series (22) may be integrated term by term, since the series of absolute values $\sum|(-i\nu)_n|(k/p)^n/n!$ converges by the ratio test. With $\int e^{-p\xi}\xi^nd\xi = n!/p^{n+1}$ and the binomial series $\sum(a)_ny^n/n! = (1 - y)^{-a}$,

$$\Phi(p) = \frac1p\left(1 + \frac{ik}{p}\right)^{i\nu} = p^{-1-i\nu}(p + ik)^{i\nu} . \tag{24}$$

Both sides are analytic in the right half-plane with principal branches, so (24) holds there throughout. As $p \to 0^+$ the term $c_1\xi^{i\nu}$ of (23) contributes $c_1\Gamma(1 + i\nu)p^{-1-i\nu}$, while everything of order $1/\xi$ contributes at most a logarithm of $p$. Equation (24) tends to $(ik)^{i\nu}p^{-1-i\nu}$, and $|(ik)^{i\nu}| = e^{-\pi\nu/2}$. Hence $|c_1| = e^{-\pi\nu/2}/|\Gamma(1 + i\nu)|$.

### Normalization, and why the incoming-wave state is the right one

Choose $N$ so that $|Nc_1| = 1$. With (15),

$$|N|^2 = e^{\pi\nu}\,\frac{\pi\nu}{\sinh\pi\nu} = \frac{2\pi\nu}{1 - e^{-2\pi\nu}} . \tag{25}$$

That this choice yields $\delta^3(\mathbf k - \mathbf k')$ follows from a wave packet. Let $\Psi(\mathbf r, t) = \int d^3k\,a(\mathbf k)\,\psi_{\mathbf k}(\mathbf r)\,e^{-ik^2t}$ with smooth $a$ that vanishes near $k = 0$, and let $t \to +\infty$. The incoming spherical wave carries the phase $-kr - k^2t$, whose derivative with respect to $k$ is $-r - 2kt$. It never vanishes, so this part does not contribute. The same holds for directions $\hat{\mathbf k} \approx -\hat{\mathbf r}$, where $\xi$ is small and (23) is not available, because there $\zeta \approx -r$ and the phase is again $-kr - k^2t$. The plane-wave part carries the phase $\mathbf k\cdot\mathbf r - k^2t + \nu\ln\xi$ plus terms independent of $\mathbf r$ and $t$. It is stationary at $\mathbf r = 2\mathbf kt + O(\ln t)$, where $\xi \approx 2r$ is large. The logarithm changes the position and the curvature of the stationary point only by the relative amount $(\ln t)/t$. Each Cartesian direction then gives a Gaussian integral of modulus $\sqrt{\pi/t}$, times $(2\pi)^{-1/2}$, so

$$|\Psi(\mathbf r, t)|^2 \to (2t)^{-3}\,|a(\mathbf r/2t)|^2, \qquad |\Psi|^2d^3r \to |a(\mathbf k)|^2d^3k .$$

The norm of $\Psi$ is conserved, so $\langle\Psi|\Psi\rangle = \int|a|^2d^3k$ for every such $a$, which is the delta normalization. Moreover $|a(\mathbf k)|^2d^3k$ is the probability that the electron is found at late times moving in the direction of $\mathbf k$, so (19) is the angular distribution seen by a distant detector. For the states with outgoing spherical waves the scattered phase $kr - k^2t$ is stationary, a detector direction receives contributions from all $\hat{\mathbf k}$, and the label $\mathbf k$ describes the distant past.

### The matrix element

Both $\psi_{\mathbf k}$ and $\phi$ are symmetric about the axis $\hat{\mathbf k}$. The components of $\mathbf r$ perpendicular to the axis are proportional to the cosine and sine of the azimuth and integrate to zero. Hence $\langle\psi_{\mathbf k}|\hat{\boldsymbol\epsilon}\cdot\mathbf r|\phi\rangle = \mathcal M^*\cos\Theta$, where $\Theta$ is the angle between $\mathbf k$ and $\hat{\boldsymbol\epsilon}$ and $\mathcal M = \int\psi_{\mathbf k}\,\zeta\,\phi\,d^3r$.

The distance $\varrho$ from the axis obeys $\varrho^2 = r^2 - \zeta^2 = \xi\eta$, and $\zeta = (\xi - \eta)/2$, $r = (\xi + \eta)/2$. The volume element is $\tfrac12d(\varrho^2)\,d\zeta$ times the azimuthal element. The Jacobian of $(\xi\eta, (\xi - \eta)/2)$ with respect to $(\xi, \eta)$ has modulus $|-\eta/2 - \xi/2| = (\xi + \eta)/2$. So $d^3r \to 2\pi\cdot\tfrac14(\xi + \eta)\,d\xi\,d\eta$ and $\zeta\,d^3r \to 2\pi\cdot\tfrac18(\xi^2 - \eta^2)\,d\xi\,d\eta$. The exponentials factorize:

$$e^{-r+ik\zeta} = e^{-p\xi}e^{-b\eta}, \qquad p = \frac{1 - ik}{2}, \qquad b = \frac{1 + ik}{2} = p + ik .$$

Therefore $\mathcal M = (2\pi)^{-3/2}N\pi^{-1/2}\,2\pi\,I$. Using $\int\xi^2e^{-p\xi}f\,d\xi = \Phi''(p)$, $\int e^{-b\eta}d\eta = 1/b$ and $\int\eta^2e^{-b\eta}d\eta = 2/b^3$,

$$I = \frac18\left[\frac{\Phi''(p)}{b} - \frac{2\Phi(p)}{b^3}\right] = \frac{\Phi}{8b}\left[\mathcal L'^2 + \mathcal L'' - \frac{2}{b^2}\right], \qquad \mathcal L = \ln\Phi .$$

From (24), $\mathcal L' = -(1 + i\nu)/p + i\nu/b$ and $\mathcal L'' = (1 + i\nu)/p^2 - i\nu/b^2$. At the value of $p$ needed here, $1 + i\nu = i\nu(1 - ik) = 2i\nu p$, because $i\nu\cdot(-ik) = 1$. Then

$$\mathcal L' = -2i\nu + \frac{i\nu}{b} = \frac{i\nu(1 - 2b)}{b} = \frac{i\nu(-ik)}{b} = \frac1b, \qquad \mathcal L'' = \frac{2i\nu}{p} - \frac{i\nu}{b^2},$$

and the bracket is

$$\frac{2i\nu}{p} - \frac{1 + i\nu}{b^2} = 2i\nu\left(\frac1p - \frac{p}{b^2}\right) = 2i\nu\,\frac{(b - p)(b + p)}{pb^2} = \frac{2i\nu\cdot ik}{pb^2} = -\frac{2}{pb^2},$$

since $b - p = ik$ and $b + p = 1$. So $I = -\Phi/(4pb^3)$. The moduli are $|p|^2 = |b|^2 = \omega/4$, and the arguments are $\arg p = -\gamma$, $\arg b = \gamma$. Then $|p^{-i\nu}| = e^{\nu\arg p} = e^{-\nu\gamma}$ and $|b^{i\nu}| = e^{-\nu\arg b} = e^{-\nu\gamma}$, giving $|\Phi|^2 = (4/\omega)e^{-4\nu\gamma}$ and

$$|I|^2 = \frac1{16}\cdot\frac4\omega\left(\frac4\omega\right)^4e^{-4\nu\gamma} = \frac{64}{\omega^5}e^{-4\nu\gamma}, \qquad |\mathcal M|^2 = \frac{(2\pi)^2}{(2\pi)^3\pi}|N|^2|I|^2 = \frac{|N|^2|I|^2}{2\pi^2} . \tag{26}$$

In (19) the numerical factors combine as $4\pi^2\cdot(k/2)\cdot(2\pi/k)\cdot64/(2\pi^2) = 128\pi$:

$$\frac{d\sigma}{d\Omega} = \frac{2^7\pi\alpha}{\omega^4}\,\frac{e^{-4\nu\gamma}}{1 - e^{-2\pi\nu}}\cos^2\Theta . \tag{27}$$

With $\int\cos^2\Theta\,d\Omega = 4\pi/3$ the total is $2^9\pi^2\alpha/(3\omega^4)$ times the same exponential factors, which is (2). The distribution is $d\sigma/d\Omega = (3\sigma/4\pi)\cos^2\Theta$ at every energy. The total does not depend on the direction of $\hat{\boldsymbol\epsilon}$, so (2) holds for unpolarized light as well.

## What each derivation assumes

Both derivations rest on (1), (3) and the 1s function, and so share every physical assumption: nonrelativistic motion, fixed point nucleus, dipole coupling, first order in the field. Both use the reflection formula (15), and both read an asymptotic amplitude from the leading singularity of a Laplace transform. Neither can reveal a fault in these shared ingredients. The mathematical ones (the reflection formula, the singularity argument, the continuum normalization and the golden-rule rate) are therefore checked numerically below by routes that avoid them. The physical assumptions are common to the numerical tests as well and are only estimated, in the section on the limits of the model.

The arguments of the first derivation before equation (9) carry over to other potentials. For an s initial state with reduced radial function $u_s$ in any local central potential $V(r)$ with a Coulomb or shorter-ranged tail, the reduction (4) and the amplitude condition in (8) hold, with $\omega$ the energy difference of the two states, and so do the two commutator identities behind (18). The integrands in (18) change: $-2\partial_z\phi = 2\cos\theta\,\phi$ is special to $e^{-r}$, so $u_{1s}$ in the velocity form becomes $-r\,(u_s/r)'$, and $4/r^2$ in the acceleration form becomes $2V'(r)$. The Coulomb form enters in (10): the coefficients of (9) are polynomials of a kind that turns the transform into a first-order equation. The normalization comes from a time-independent one-dimensional identity. The basis states are not labelled by an emission direction. Here, however, only $l = 1$, $m = 0$ is populated, so the ejected wave packet is a radial function times $Y_{10}$ at all times and its angular distribution is $|Y_{10}|^2 = (3/4\pi)\cos^2\Theta$, the shape found in (27). When several partial waves are populated, their relative asymptotic phases are needed as well.

The second derivation uses the Coulomb form from its first line, because the ansatz (20) closes only when the potential is proportional to $1/r$. It needs no partial waves and no selection rule beyond axial symmetry. Its normalization rests on a time-dependent stationary-phase argument in three dimensions, which must cope with the logarithmic phase, and which also settles the boundary condition and so gives (27). For this transition the boundary condition happens not to affect the modulus: only the p-wave part of $\psi_{\mathbf k}$ contributes, and the state with outgoing waves, being $\psi_{-\mathbf k}^*$, has a p-wave part of the same modulus. For an initial state with $l \ge 1$ two partial waves interfere, and their relative asymptotic phase changes sign between the two boundary conditions. For a real initial function $\phi$ of definite parity this still leaves $d\sigma/d\Omega$ unchanged: $\langle\psi_{-\mathbf k}^*|z|\phi\rangle = \langle\psi_{-\mathbf k}|z|\phi\rangle^*$, and $\psi_{-\mathbf k}(\mathbf r) = \psi_{\mathbf k}(-\mathbf r)$ makes its modulus equal to that of $\langle\psi_{\mathbf k}|z|\phi\rangle$. The choice can matter for a complex initial state. For a p state proportional to $y + iz$, the product with $z$ has the d part $yz + i(z^2 - r^2/3)$ and the s part $ir^2/3$, so the interference contains a term $k_yk_z$ times the sine of the phase difference, which reverses its sign.

The two results agree piece by piece. Near the origin $e^{ik\zeta}f = (1 + ik\zeta)(1 - r - \zeta) + \dots$ has the linear terms $-r + (ik - 1)\zeta$, of which $(ik - 1)\zeta$ is the p wave. The p-wave part of $\psi_{\mathbf k}$ is a regular solution of (5), so it equals $(2\pi)^{-3/2}N(ik - 1)\,\zeta\,w(r)$ at all $r$. Then $\mathcal M = (2\pi)^{-3/2}N(ik - 1)\pi^{-1/2}(4\pi/3)K(1)$ and, with $|ik - 1|^2 = \omega$,

$$|\mathcal M|^2 = |N|^2\,\omega\,\frac{16\pi^2}{9}\,\frac{K(1)^2}{8\pi^4} = \frac{2\omega|N|^2K(1)^2}{9\pi^2} .$$

Comparing with (26) gives $K(1)^2 = 9|I|^2/(4\omega) = 144e^{-4\nu\gamma}/\omega^6$, which is (13); the normalization constant cancels in this comparison, so the two integrals agree on their own. Comparing (4) with (19), $R^2/3 = (k/2)(4\pi/3)|\mathcal M|^2$, that is $R^2 = 2\pi k|\mathcal M|^2$. With $R^2 = 4K^2/(\pi kA^2)$ the integral cancels and leaves $kA^2 = 9/(k\omega|N|^2)$, which (16) and (25) satisfy. The Wronskian normalization and the wave-packet normalization therefore agree on their own as well.

## Threshold and the Lyman series

As $k \to 0$, $\nu\gamma = 1 - k^2/3 + k^4/5 - \dots$, while $e^{-2\pi\nu}$ vanishes faster than any power of $k$. So $R^2 \to 128e^{-4}$, $df/dE \to 128/(3e^4)$ and $\sigma \to 2^9\pi^2\alpha/(3e^4)$.

The threshold value can be obtained without Gamma functions. At $k = 0$ put $x = \sqrt{8r}$, so $d/dr = (4/x)\,d/dx$, and $u = \sqrt r\,y(x) = xy/\sqrt8$. Then $u'' = (16/x)(y_{xx} + y_x/x - y/x^2)/\sqrt8$ and $(2/r - 2/r^2)u = (16/x)(1 - 8/x^2)y/\sqrt8$, so (5) becomes $y_{xx} + y_x/x + (1 - 9/x^2)y = 0$, Bessel's equation of order 3. For the normalization use the form $u = (\pi q)^{-1/2}\sin\varphi$. At large $r$, $q \approx (k^2 + 2/r)^{1/2}$ has $|q'|/q^2 = r^{-2}q^{-3} \le r^{-2}(r/2)^{3/2}$, which is small for $r \gg 1$ uniformly in $k$. The energy-normalized amplitude at $k = 0$ is therefore $\pi^{-1/2}(r/2)^{1/4}$. The amplitude of $\sqrt r\,J_3(x)$, where $J_3$ is the Bessel function, is $\sqrt r\,(2/\pi x)^{1/2} = \pi^{-1/2}r^{1/4}(4/8)^{1/4}$, the same. So $u_0 = \sqrt r\,J_3(\sqrt{8r})$ is energy-normalized as it stands. From $J_3 \approx x^3/48$ and $8^{3/2} = 16\sqrt2$ follows $u_0 = (\sqrt2/3)r^2w$. Equation (10) at $k = 0$ gives $J(s) = 6s^{-4}e^{-2/s}$ and $K(1) = 2J(1) = 12e^{-2}$. Hence $R = 2(\sqrt2/3)\cdot12e^{-2} = 8\sqrt2\,e^{-2}$ and $R^2 = 128e^{-4}$.

The finite threshold value is an effect of the long-range attraction. Equations (16) and (25) give $1/(kA^2) = (k^3/9)(1 + \nu^2)|N|^2$. The factor $k^3/9$ is the value for a free p wave, derived below, and the Coulomb factor $(1 + \nu^2)|N|^2 \to 2\pi/k^3$ cancels its $k^3$. If the potential is screened beyond some radius, the wave outside is a free p wave, $1/(kA^2)$ is generically proportional to $k^3$ at small enough $k$, and the cross section vanishes at threshold as $k^3$. Equation (2) then fails close enough to threshold. How far up in $k$ the failure extends depends on the form of the screening, sharp or smooth, and is not derived here.

Just above threshold, with $x = k^2$ now, $\ln[\sigma/\sigma(1)] = -4\ln\omega + 4x/3 - 4x^2/5 + \dots$. Dividing by $\ln\omega = x - x^2/2 + \dots$,

$$\frac{\ln[\sigma/\sigma(1)]}{\ln\omega} = -\frac83 - \frac{2}{15}k^2 + \dots \tag{28}$$

so $\sigma \approx \sigma(1)\,\omega^{-8/3}$ to first order in $k^2$.

Below threshold the same calculation gives the Lyman lines. For the $np$ state, $k^2 \to -1/n^2$ in (10), whose solution with $J \to 6/s^4$ is $J = 6(s - 1/n)^{n-2}(s + 1/n)^{-n-2}$; its logarithmic derivative has the numerator $(n - 2)(s + 1/n) - (n + 2)(s - 1/n) = 2 - 4s$, as required. With $\omega_n = 1 - 1/n^2$, $K(1) = 12\omega_n^{-3}[(n - 1)/(n + 1)]^n$. The unit-normalized hydrogen function is $u_{n1} = [(2/n)^3/(2n^2(n^2 - 1))]^{1/2}\,r\rho\,e^{-\rho/2}L^{(3)}_{n-2}(\rho)$ with $\rho = 2r/n$ and the generalized Laguerre polynomial, $L^{(3)}_{n-2}(0) = n(n^2 - 1)/6$. The squared coefficient of $r^2$ at the origin is $\frac{8}{n^3}\cdot\frac{1}{2n^2(n^2 - 1)}\cdot\frac{4}{n^2}\cdot\frac{n^2(n^2 - 1)^2}{36} = \frac{4\omega_n}{9n^3}$. Then $f_n = (\omega_n/3)\cdot4K(1)^2\cdot4\omega_n/(9n^3)$, or

$$\frac{n^3f_n}{2} = \frac{128}{3}\,\omega_n^{-4}\left(\frac{n - 1}{n + 1}\right)^{2n} . \tag{29}$$

The level spacing is $dE/dn = 2/n^3$, so the left side is the oscillator strength per unit energy. Since $2n\ln[(n - 1)/(n + 1)] = -4 - 4/(3n^2) - \dots$, it equals $(128/3e^4)[1 + 8/(3n^2) + \dots]$, which is the expansion (28) continued to $k^2 = -1/n^2$. The oscillator-strength density is continuous across the threshold, with a continuous slope.

Both derivations give (2), their integrals and normalizations agree separately, and the oscillator-strength density is continuous across the threshold. What remains is the high-energy behaviour, the sum rules and scaling, the limits of the model, and the worked example with its numerical checks.
